# IR drop on a crossbar line fed from both ends

## Problem

A model crossbar row has $N =$ 512 cells and an ideal voltage source at each end. Both sources are set to $V_0 =$ 0.2 V.

**Data and conventions**

- Cells are numbered $n = 1,\dots,N$. The sources sit at positions $0$ and $N+1$.
- Each of the $N+1$ wire segments has resistance $r$, assumed to be 1 Ω. This includes the segments between a source and its nearest cell.
- Every cell is ohmic with the same conductance $G$, assumed to be 2 × 10⁻⁶ S, where 1 S = 1 Ω⁻¹.
- The column side of every cell is held at 0 V.
- The line is in steady state.
- Droop means $1 - V_n/V_0$. Current loss means $1 - I/(NGV_0)$, where $I$ is the total current supplied to the row.

**Find**

- (a) the voltage profile and the worst droop;
- (b) the total current and the current from each source;
- (c) the continuum formulas, and the change if the right-hand source is disconnected;
- (d) the largest even number of cells for which the worst droop stays within 2 %, with $r$ and $G$ unchanged;
- (e) a cell conductance that guarantees the same tolerance at the full 512 cells;
- (f) the smallest worst-case error left after all column currents are multiplied by one common gain.

## Solution

### (a) Voltage profile

**Node equation.** The currents arriving through the two neighbouring segments leave through the cell:

$$\frac{V_{n-1}-V_n}{r}+\frac{V_{n+1}-V_n}{r}=GV_n .$$

Multiply by $r$ and set $g=rG$:

$$V_{n+1}-(2+g)V_n+V_{n-1}=0,\qquad V_0\ \text{at both } n=0 \text{ and } n=N+1 .$$

Units: Ω × Ω⁻¹ = 1, so $g$ is a pure number. Here $g =$ 2.00 × 10⁻⁶.

**Decay constant.** The trial form $e^{\pm\kappa n}$ requires $2\cosh\kappa=2+g$. Since $2\cosh\kappa-2=4\sinh^2(\kappa/2)$,

$$\kappa=2\,\mathrm{arsinh}\frac{\sqrt g}{2}.$$

**Boundary conditions.** Let $c=(N+1)/2$ be the centre of the line. The general solution is

$$V_n=A\cosh\kappa(n-c)+B\sinh\kappa(n-c).$$

Equal end voltages give $B\sinh\kappa c=0$, so $B=0$. The value at either end fixes $A$:

$$\boxed{V_n=V_0\,\frac{\cosh\kappa(n-c)}{\cosh\kappa c}}$$

**Worst cells.** $N$ is even, so the two cells nearest the centre are $n=N/2$ and $n=N/2+1$. Each lies half a cell from $c$:

$$V_{\min}=V_0\,\frac{\cosh(\kappa/2)}{\cosh\big(\kappa(N+1)/2\big)} .$$

**Numbers.** $\kappa =$ 0.00141 per cell and $\kappa c =$ 0.363.

| Cell $n$ | $V_n$ (mV) | Droop (%) |
|---|---|---|
| 1 | 199.9 | 0.0491 |
| 64 | 194.5 | 2.74 |
| 128 | 190.6 | 4.68 |
| 256 | 187.5 | 6.24 |

The worst droop is 6.24 %, at the two central cells.

### (b) Current

The total current is the sum of the cell currents, $I=G\sum_n V_n$. Use

$$2\sinh\frac{\kappa}{2}\cosh\kappa(n-c)=\sinh\kappa\Big(n-c+\frac12\Big)-\sinh\kappa\Big(n-c-\frac12\Big).$$

The sum over $n$ telescopes. The surviving arguments are $\kappa N/2$ and $-\kappa N/2$, so

$$\frac{I}{NGV_0}=\frac{\sinh(\kappa N/2)}{N\sinh(\kappa/2)\cosh\big(\kappa(N+1)/2\big)} .$$

**Numbers.**

- Without wire resistance: $NGV_0 =$ 512 × 2 × 10⁻⁶ S × 0.2 V = 0.2048 mA.
- With wire resistance: $I =$ 0.1962 mA.
- Current loss: 4.18 %.
- By mirror symmetry each source supplies $I/2 =$ 0.09812 mA.

Check at the first segment: $(V_0-V_1)/r$ must equal $I/2$. It gives 0.09812 mA.

### (c) Continuum form and one-sided drive

**Length scale.** Let $g\to0$ with $N\sqrt g$ fixed. The second difference becomes a second derivative in the cell coordinate $x$:

$$\frac{d^2V}{dx^2}=\frac{V}{L^2},\qquad L=\frac{1}{\sqrt{rG}} .$$

$L$ is counted in cells. Here $L =$ 707 cells.

**Two sources.** With $V(0)=V(N)=V_0$,

$$V(x)=V_0\,\frac{\cosh\big((N/2-x)/L\big)}{\cosh\big(N/(2L)\big)} .$$

Write $u=N/(2L)$. The centre droop is $1-1/\cosh u$. The current is

$$I=\int_0^N GV\,dx=2GV_0L\tanh u,\qquad \frac{I}{NGV_0}=\frac{\tanh u}{u}.$$

For small $u$ the leading terms are

$$\text{droop}\simeq\frac{u^2}{2}=\frac{rGN^2}{8},\qquad \text{current loss}\simeq\frac{u^2}{3}=\frac{rGN^2}{12}.$$

Both leading terms are upper bounds on the continuum values:

- The derivative of $1-1/\cosh u$ is $\tanh u/\cosh u\le u$. Integration from 0 gives droop $\le u^2/2$.
- The derivative of $\tanh u$ is $1-\tanh^2u\ge1-u^2$. Integration gives $\tanh u\ge u-u^3/3$, hence loss $\le u^2/3$.

**One source.** Disconnect the right-hand source, so that no current flows beyond cell $N$. The last node then obeys

$$\frac{V_{N-1}-V_N}{r}=GV_N .$$

This is the ordinary node equation with a fictitious $V_{N+1}=V_N$. The line is therefore the left half of a doubly driven line with $2N$ cells. Replace $N$ by $2N$ in the formulas for the worst droop and for the relative current. In the continuum form,

$$V(x)=V_0\,\frac{\cosh\big((N-x)/L\big)}{\cosh(N/L)},\qquad \frac{I}{NGV_0}=\frac{\tanh(N/L)}{N/L},$$

with leading far-end droop $rGN^2/2$ and leading current loss $rGN^2/3$.

**Numbers for 512 cells, in %.**

| Quantity | Ladder | Continuum | Leading term |
|---|---|---|---|
| Two sources: worst droop | 6.24 | 6.21 | 6.55 |
| Two sources: current loss | 4.18 | 4.15 | 4.37 |
| One source: worst droop | 21.5 | 21.5 | 26.2 |
| One source: current loss | 14.5 | 14.5 | 17.5 |

The leading terms predict a fourfold reduction of droop from the second source. The ladder gives a factor of 3.45 for these data.

### (d) Usable line length

Let $\delta$ be the allowed droop. For even $N$ the condition $V_{\min}\ge(1-\delta)V_0$ reads

$$\cosh\frac{\kappa(N+1)}{2}\le\frac{\cosh(\kappa/2)}{1-\delta},$$

$$N\le\frac{2}{\kappa}\,\mathrm{arcosh}\!\left[\frac{\cosh(\kappa/2)}{1-\delta}\right]-1 .$$

For $\delta =$ 2 % the right-hand side is 284.23. The largest even number of cells is **284**.

- At 284 cells the worst droop is 1.997 %.
- At 286 cells it is 2.024 %, above the limit.

**Scaling.** The continuum condition is

$$N\le2L\,\mathrm{arcosh}\frac{1}{1-\delta}\simeq\sqrt{\frac{8\delta}{rG}}\qquad(\delta\ll1).$$

The last form gives 282.8 cells. With one source the continuum limit on $N$ is half as large. At fixed $\delta$ both limits scale as $1/\sqrt{rG}$, so halving $N$ permits a fourfold larger product $rG$.

### (e) Conductance for the full line

A bound on the ladder itself gives a design rule. Let $d_n=1-V_n/V_0$. The node equation becomes

$$-(d_{n+1}-2d_n+d_{n-1})=g\,\frac{V_n}{V_0}\le g,$$

because $V_n\le V_0$ by the profile in (a). Compare with the parabola

$$p_n=\frac{g\,n(N+1-n)}{2},\qquad -(p_{n+1}-2p_n+p_{n-1})=g .$$

The difference $p_n-d_n$ vanishes at both ends, and its second difference is nowhere positive. It is therefore concave and cannot be negative, so $d_n\le p_n$. For even $N$ the parabola peaks at $n=N/2$:

$$\text{worst droop}\le\frac{rG\,N(N+2)}{8}.$$

The tolerance is guaranteed if

$$G\le\frac{8\delta}{r\,N(N+2)} .$$

Units: 1/Ω = S. For 512 cells and $r =$ 1 Ω this gives $G\le$ **6.08 × 10⁻⁷ S**. At that value the ladder formula gives a worst droop of 1.967 %, within the required 2 %.

### (f) One common gain

Return to the original $G$. Multiply every column current $GV_n$ by the same gain $s$, and compare with the ideal current $GV_0$. The relative error is $sV_n/V_0-1$.

The extremes are $v_1=V_1/V_0$ at the end cells and $v_m=V_{\min}/V_0$ at the central cells. A worst error $e<1$ requires

$$sv_1\le1+e,\qquad sv_m\ge1-e .$$

Division gives $v_1/v_m\le(1+e)/(1-e)$, so

$$e\ge\frac{v_1-v_m}{v_1+v_m},\qquad\text{with equality at } s=\frac{2}{v_1+v_m}.$$

**Numbers.** $s =$ 1.032 and $e =$ 3.19 %. The end cells then read high by this amount and the central cells read low by the same amount. A common gain cannot remove this remainder, because $v_1\ne v_m$.

## Results

- Worst droop with two sources: 6.24 %; with one source: 21.5 %.
- Total current with two sources: 0.1962 mA, half from each.
- Largest even line for 2 % droop: 284 cells.
- Sufficient condition for 512 cells at the same tolerance: $G\le$ 6.08 × 10⁻⁷ S.
- Worst error after the best common gain: 3.19 %.